# Hybrid improper polarization from octahedral rotation and tilt

**Q.** You say that two octahedral distortions, neither of them polar, can produce a polarization. Which distortions, in which crystal?

**A.** Take a layered perovskite cut into bilayers, each two octahedra thick. Its undistorted parent phase is tetragonal and has inversion symmetry. Label the octahedra by in-plane integers $i,j$ and a layer index $l=0,1$, and describe each small turn by a rotation vector:

$$
\boldsymbol\theta(i,j,l)=(-1)^{i+j}\left[R\,\hat{\mathbf z}+(-1)^l\,\mathbf T\right],\qquad \mathbf T=(T_x,T_y,0).
$$

The rotation $R$ is about the layer normal and has the same sense in both layers. The tilt $\mathbf T$ is about an in-plane axis and has opposite senses in the two layers. Both alternate from neighbour to neighbour within a layer.

**Q.** If neither is polar, why should their combination be?

**A.** Two symmetry operations of the parent decide it.

Inversion about the bilayer centre reverses $\mathbf P$. A rotation vector is axial, so inversion leaves it unchanged and merely moves it from $(i,j,l)$ to $(-i,-j,1-l)$. The parity of $i+j$ is kept, but $(-1)^l$ changes sign:

$$
(R,\mathbf T,\mathbf P)\to(R,-\mathbf T,-\mathbf P).
$$

An in-plane translation by one octahedron changes $(-1)^{i+j}$ and leaves $\mathbf P$ alone:

$$
(R,\mathbf T,\mathbf P)\to(-R,-\mathbf T,\mathbf P).
$$

Applying both gives

$$
(R,\mathbf T,\mathbf P)\to(-R,\mathbf T,-\mathbf P).
$$

The energy must be unchanged by each. Translation forbids terms of the form $RP$ and $TP$; inversion forbids $P$ alone, $R^2P$ and $T_aT_bP$. A product of one $R$, one $T$ and one $P$ survives all three operations.

**Q.** That permits six products $RT_aP_b$. Which of them remain?

**A.** Use the reflections, remembering that an axial vector keeps its component normal to the mirror and reverses the other two.

- Under $z\to-z$, the in-plane rotation vectors reverse and the layers are exchanged, so the two signs cancel in $\mathbf T$. $R$ is also unchanged, while $P_z$ reverses. This removes $P_z$.
- Under $x\to-x$, we have $R\to-R$, $(T_x,T_y)\to(T_x,-T_y)$ and $(P_x,P_y)\to(-P_x,P_y)$. Hence $RT_xP_x$ and $RT_yP_y$ are unchanged, while $RT_xP_y$ and $RT_yP_x$ reverse and are forbidden.
- A quarter turn about $z$ exchanges the $x$ and $y$ terms, so their coefficients are equal.

For one bilayer, the only trilinear invariant is therefore

$$
R\,(T_xP_x+T_yP_y)=R\,\mathbf T\cdot\mathbf P .
$$

A test started from the lattice sites and averaged $RT_xP_x$ over the symmetry operations. For $R=0.7$, $\mathbf T=(0.4,-0.9)$ and in-plane $\mathbf P=(1.1,0.3)$ the average was $0.0595$, equal to $R\,\mathbf T\cdot\mathbf P/2$.

**Q.** Would the same two distortions polarize an ordinary three-dimensional perovskite?

**A.** Not through this term. There the stacking continues along $z$, and translation by one layer is a symmetry. It reverses $\mathbf T$, which alternates along $z$, but neither $R$ nor $\mathbf P$. The invariant would change sign, so its coefficient must vanish; the site average gives zero too. The finite bilayer lacks that translation.

**Q.** A crystal contains many bilayers. Does each contribute the same sign?

**A.** It does if the product of $R$ and $T$, with the same sign convention in each bilayer, has the same sign throughout. I assume this. By "reversing a distortion" I mean reversing it in every bilayer. Reversing it in alternate ones would make equal contributions cancel. Stacking can also add a term. When neighbouring bilayers are offset by half a cell diagonal, as in the body-centred parent, the mirror $x\to-x$ and the quarter turn change the relative sign pattern between bilayers. A second invariant, of the form $R\,(T_xP_y+T_yP_x)$, then couples the rotation in one bilayer to the tilt in the next. For $\mathbf T$ along the in-plane diagonal it again involves only the component of $\mathbf P$ along $\mathbf T$, so it changes the coupling constant but not the form of the result.

**Q.** You have only a third-order term so far. Higher terms such as $R^3TP$ might spoil the reversal.

**A.** They cannot, under three conditions: the macroscopic field is zero, the parent symmetry holds, and the energy $F$ at given $R,T$ has a single minimum in $\mathbf P$. Let $\mathbf T=T\mathbf n$, with $\mathbf n$ along the in-plane diagonal. The operations above give, without any expansion,

$$
F(R,T,\mathbf P)=F(-R,T,-\mathbf P)=F(R,-T,-\mathbf P)=F(-R,-T,\mathbf P).
$$

If $\mathbf P_*$ minimizes $F$ at $(R,T)$, the first equality says that $-\mathbf P_*$ minimizes it at $(-R,T)$. There is only one minimum, so

$$
\mathbf P_*(-R,T)=-\mathbf P_*(R,T)=\mathbf P_*(R,-T),\qquad
\mathbf P_*(-R,-T)=\mathbf P_*(R,T).
$$

Setting $R=0$ or $T=0$ gives $\mathbf P_*=-\mathbf P_*$, hence zero.

The direction is also fixed. A half turn about $\mathbf n$ through the bilayer centre reverses both $R$ and $T$: the first because its axis is reversed, the second because the layers are exchanged. An in-plane translation restores both. Together they leave $R,T$ unchanged but reverse any part of $\mathbf P$ perpendicular to $\mathbf n$, so the single minimum lies along $\mathbf n$.

**Q.** Has that been tried on an energy that isn't a short polynomial?

**A.** Yes. The test energy was $|\mathbf P|^2/2$ plus the symmetry average of $\exp(\mathbf w\cdot\mathbf q)$, where $\mathbf q=(R,T_x,T_y,P_x,P_y,P_z)$ and $\mathbf w=(1,0.8,0.3,0.9,0.4,0.5)$. It contains all orders and is convex in $\mathbf P$, so its minimum is unique. At $R=0.8$, $T=0.7$ in dimensionless units, the polarization was $-0.158$ along $\mathbf n$. Reversing either distortion reversed it, and reversing both restored it.

**Q.** Why insist on a single minimum?

**A.** Suppose $P$ were unstable without the distortions. A dimensionless example is

$$
f(p)=-\frac{p^2}{2}+\frac{p^4}{4}+hp,\qquad f'(p)=p^3-p+h=0,
$$

where $h$ stands for the bias from the distortions. The largest value of $p-p^3$ for positive $p$ occurs at $p=1/\sqrt3$ and is $2/(3\sqrt3)\approx0.385$. For $|h|$ below this value there are two minima, of opposite sign. Reversing one distortion changes $h$ to $-h$ and reverses the preferred sign, but the system may stay in the other minimum. If the energy is convex in $P$, as in the model below, there is one minimum at every bias and this cannot happen.

**Q.** Then give me its size, not just its sign.

**A.** Now I need a model. Let $r=R/R_0$ and $t=T/T_0$, where $R_0,T_0$ are the equilibrium angles each distortion would have alone, and let $P$ be the component along $\mathbf n$. The energy per formula unit, of volume $v$, in a macroscopic field $E$ along $\mathbf n$ is

$$
\begin{aligned}
W={}&U_r(r^4-2r^2)+U_t(t^4-2t^2)+Dr^2t^2\\
&+v\left[\frac{P^2}{2\varepsilon_0\chi}+Grt\,P-EP\right].
\end{aligned}
$$

The positive energies $U_r,U_t$ are the depths of the separate wells, and $D$ describes competition between the distortions. The susceptibility $\chi>0$ is that at locked distortions. $G$ is the trilinear coupling written as a field; its sign depends on which layer is labelled $l=0$, and I choose $G>0$. Setting the derivative with respect to $P$ to zero gives

$$
\frac{P}{\varepsilon_0\chi}+Grt-E=0
\quad\Rightarrow\quad
P=\varepsilon_0\chi(E-Grt).
$$

At $E=0$ this is the hybrid improper polarization,

$$
P=-\varepsilon_0\chi G\,rt .
$$

It is hybrid because it needs two different distortions, and improper because its own restoring force is positive. If both amplitudes are scaled by $\lambda$, then $P$ scales as $\lambda^2$.

**Q.** With a field present, is the reversal still exact?

**A.** No. At fixed amplitudes the two polarizations are $\varepsilon_0\chi(E-Grt)$ and $\varepsilon_0\chi(E+Grt)$. Their sum is $2\varepsilon_0\chi E$, which vanishes only at zero field. Symmetry then requires reversing $E$ as well.

**Q.** You treated $r$ and $t$ as given, but the polarization acts back on them.

**A.** It does. Write $A=E-Grt$. The bracket in $W$ becomes, after inserting $P=\varepsilon_0\chi A$,

$$
\frac{P^2}{2\varepsilon_0\chi}-AP=\frac{\varepsilon_0\chi A^2}{2}-\varepsilon_0\chi A^2=-\frac{\varepsilon_0\chi A^2}{2}.
$$

At zero field this contributes $-Kr^2t^2$, with $K=v\varepsilon_0\chi G^2/2$. The polarization therefore reduces the competition from $D$ to $d=D-K$. With $x=r^2$ and $y=t^2$, the derivatives with respect to $r$ and $t$, divided by $2r$ and $2t$, give

$$
2U_rx-2U_r+dy=0,\qquad 2U_ty-2U_t+dx=0 .
$$

Thus $y=1-dx/(2U_t)$. Substitution in the first equation gives

$$
x\left(1-\frac{d^2}{4U_rU_t}\right)=1-\frac{d}{2U_r}
\quad\Rightarrow\quad
x=\frac{1-d/(2U_r)}{1-d^2/(4U_rU_t)} .
$$

Both $x$ and $y$ must be positive. For stability, take second derivatives and use the stationary equations:

$$
W_{rr}=12U_rx-4U_r+2dy=8U_rx,\quad W_{tt}=8U_ty,\quad W_{rt}=4drt .
$$

Their determinant is $16xy(4U_rU_t-d^2)$, so a minimum also requires $d^2<4U_rU_t$.

**Q.** Put numbers in.

**A.** I choose $R_0=T_0=10^\circ$, $U_r=60$ meV, $U_t=200$ meV, $D=30$ meV, $v=0.14$ nm$^3$, $\chi=40$ and $G=3.0$ MV/cm. Then $\varepsilon_0\chi G=10.63\ \mu$C/cm$^2$, $K=13.93$ meV and $d=30-13.93=16.07$ meV. The amplitudes follow:

$$
x=\frac{1-16.07/120}{1-16.07^2/48000}\approx0.871,\qquad
y=1-\frac{16.07\times0.871}{400}\approx0.965 .
$$

The angles are $10^\circ\sqrt{x}=9.33^\circ$ and $10^\circ\sqrt{y}=9.82^\circ$, and

$$
|P|=10.63\sqrt{0.871\times0.965}\approx9.74\ \mu\mathrm{C/cm^2}=0.0974\ \mathrm{C/m^2}.
$$

Direct minimization of $W$ from four starting points gave these same magnitudes, with signs

| $R$ | $T$ | $P$ |
|---|---|---|
| + | + | − |
| + | − | + |
| − | + | + |
| − | − | − |

Reversing one distortion reverses $P$. Changing both gives a different structural domain with the same polarization.

**Q.** What does it cost to get from one to another?

**A.** First find the energy of a domain. Multiply the two stationary equations by $x/2$ and $y/2$ and add them:

$$
U_rx^2+U_ty^2+dxy=U_rx+U_ty .
$$

Therefore

$$
W_{\min}=U_rx^2+U_ty^2+dxy-2U_rx-2U_ty=-(U_rx+U_ty).
$$

If the rotation passes through zero, the tilt relaxes to $t=1$, $P$ vanishes and the energy is $-U_t$. The barriers through $r=0$ and $t=0$ are

$$
B_r=U_rx+U_ty-U_t,\qquad B_t=U_rx+U_ty-U_r .
$$

With $W_{\min}=-245.25$ meV, they are $45.25$ and $185.25$ meV per formula unit. These are passes of the model. Further freedom, such as turning the tilt axis, could open a lower path. If it leaves the energy of the domains unchanged, these barriers are upper bounds for uniform reversal.

**Q.** If $P$ is slaved to the distortions, can an electric field see them at all?

**A.** Yes, through their product. At nonzero $E$, expanding $-v\varepsilon_0\chi(E-Grt)^2/2$ produces the bias

$$
v\varepsilon_0\chi GE\,rt=2K\frac{E}{G}\,rt .
$$

For small $E$ the linearized equilibrium conditions are

$$
\begin{pmatrix}W_{rr}&W_{rt}\\W_{rt}&W_{tt}\end{pmatrix}
\begin{pmatrix}\delta r\\\delta t\end{pmatrix}
=-2K\frac{E}{G}\begin{pmatrix}t\\r\end{pmatrix}.
$$

Inverting the matrix and forming $\delta(rt)=t\,\delta r+r\,\delta t$ gives

$$
\begin{aligned}
\delta(rt)&=-2K\frac{E}{G}\,\frac{t^2W_{tt}-2rtW_{rt}+r^2W_{rr}}{W_{rr}W_{tt}-W_{rt}^2}\\
&=-\frac{KE}{G}\,\frac{U_ty^2+U_rx^2-dxy}{xy(4U_rU_t-d^2)} .
\end{aligned}
$$

Since $\delta P=\varepsilon_0\chi[E-G\,\delta(rt)]$, the relaxed susceptibility is

$$
\chi_{\rm rel}=\chi\left[1+K\frac{U_ty^2+U_rx^2-dxy}{xy(4U_rU_t-d^2)}\right].
$$

The factor is $1.076$, so $\chi$ rises from 40 to 43. A finite difference of the relaxed polarization agrees. The distortions contribute little here because their wells are stiff compared with $K$. For $U_r<U_t$ the contribution would diverge as $d\to2U_r$, where $x\to0$ and the rotation becomes soft.

**Q.** A small response is not switching. What field reverses the polarization, and why should it reverse just one distortion?

**A.** Start with $r,t>0$, hence $P<0$, and apply $E>0$. The bias $+2K(E/G)rt$ favours a negative product. Freeze $t=\sqrt y$ for an estimate. Because $2U_r-dy=2U_rx$, the part of the energy that depends on $r$ is

$$
U_r(r^4-2xr^2)+2K\frac{E}{G}\sqrt y\,r .
$$

Its stationary points obey

$$
4U_r(xr-r^3)=2K\frac{E}{G}\sqrt y .
$$

The left side is greatest at $r=\sqrt{x/3}$, where $xr-r^3=2x^{3/2}/(3\sqrt3)$. Above the corresponding field the original minimum no longer exists:

$$
E_c=\frac{8U_rx^{3/2}}{3\sqrt3\,(2K)\sqrt y}\,G .
$$

The numbers give

$$
E_c=\frac{8\times60\times0.871^{3/2}}{5.196\times27.86\times0.982}\times3.0
\approx8.2\ \mathrm{MV/cm}.
$$

Exchanging the roles of rotation and tilt gives 33.7 MV/cm for the tilt. The rotation gives way first because its well is much shallower in this parameter set.

With $r$, $t$ and $P$ all free but the tilt axis still fixed, stability is lost at 8.43 MV/cm, slightly above the frozen estimate. The stationary equation for the tilt, $t^2=1-dr^2/(2U_t)-KEr/(2U_tGt)$, contains two effects: the bias lowers $t$, while the shrinking $r$ raises it. Here the first wins: near the limit, with $r\approx\sqrt{x/3}$, it gives $t^2\approx0.93$, below $y=0.965$. A smaller $t$ weakens the force on $r$ and, since $d>0$, also deepens the rotation well.

**Q.** Losing a minimum doesn't prove where the system lands. It might reverse both distortions.

**A.** That depends on the motion, so it was followed explicitly, with overdamped dynamics and equal friction for $r$, $t$ and $P/(\varepsilon_0\chi G)$. A field 3% below the limit, then removed, returned the original state. A field 3% above it, then removed, left $R=-9.33^\circ$, $T=+9.82^\circ$ and $P=+9.74\ \mu$C/cm$^2$. One distortion had reversed. This is a result for these dynamics and parameters, whereas the relation between the end states follows from symmetry.

**Q.** Does any of this resemble a real material? More than 8 MV/cm sounds impossible.

**A.** Ca$_3$Ti$_2$O$_7$ is the relevant case: its distortions are roughly $10^\circ$ and its polarization is roughly $10\ \mu$C/cm$^2$. The well depths and coupling here are chosen, not computed for it. Its crystals switch at roughly 0.1 MV/cm, some eighty times below the model's limit. The gap may come from the chosen parameters, from holding the tilt axis fixed, from leaving out thermal activation or from the assumption of uniform reversal; this comparison cannot separate them. The model's limit is 4.2 times an assumed breakdown field of 2 MV/cm, a rough scale that depends on thickness and sample quality. If breakdown occurs near that field, a crystal with these parameters could not switch intact by the uniform path followed here. It would need an easier one, such as nucleation and domain-wall motion, or a turning of the tilt axis if that costs little energy. The model does not predict a coercive field.

**Q.** What about the polarization itself? You used a linear restoring force and no temperature.

**A.** Suppose the ratio of restoring field to polarization doubles at $30\ \mu$C/cm$^2$. With the distortions held fixed,

$$
|P|\left[1+\left(\frac{|P|}{30}\right)^2\right]=9.74
$$

in $\mu$C/cm$^2$, which gives 8.94, a reduction of 8% relative to the linear result.

For temperature, take a classical average over one independent cell confined to $r,t>0$. At 300 K, where $k_BT=25.85$ meV, the mean polarization has magnitude $8.11\ \mu$C/cm$^2$, 17% below the static value. Correlations between cells are ignored, so this is an estimate of scale.

The classical treatment can be checked against the rotation quantum. Four oxygen atoms of mass $m_{\rm O}$ per formula unit move on an arm $b=0.195$ nm, so with $R_0$ in radians

$$
\omega=\sqrt{\frac{8U_rx}{4m_{\rm O}(bR_0)^2}} .
$$

This gives $\hbar\omega=15.4$ meV, or 3.71 THz, with the tilt fixed and $P$ following the rotation; holding $P$ fixed adds $2Ky$ to the stiffness and gives 15.8 meV. It is below $k_BT$, but not far below, so quantum corrections need not be negligible.

**Q.** The barrier is less than twice $k_BT$. Why doesn't the polarization flip constantly?

**A.** A single independent cell would. If $N$ formula units must reverse together, their barrier is $NB_r$. Taking the rotation frequency as the attempt rate, a retention time $\tau$ requires

$$
NB_r=k_BT\ln\!\left(\frac{\omega\tau}{2\pi}\right).
$$

For ten years the logarithm is 48.5, so $N=25.85\times48.5/45.25\approx28$. This describes an isolated region reversing uniformly at 300 K; it leaves out wall energy and easier nonuniform paths.

**Q.** And in a thin film, won't the depolarizing field destroy it?

**A.** That depends on the surfaces crossed by $\mathbf P$. If the film's layers are parallel to the substrate, $\mathbf P$ lies in the plane and puts no bound charge on the large faces. Switching it through the energy $-\mathbf E\cdot\mathbf P$ then needs a field component in the plane.

The opposite limit is a slab whose large faces are normal to $\mathbf P$, with no free charge on them. There $E=-P/\varepsilon_0$. At fixed distortions,

$$
P=-\chi P-\varepsilon_0\chi Grt
\quad\Rightarrow\quad
P=-\frac{\varepsilon_0\chi Grt}{1+\chi}.
$$

The magnitude falls from 9.74 to $9.74/41=0.24\ \mu$C/cm$^2$. It is much smaller, but still odd in each distortion: the depolarizing field reverses along with $P$. A fixed external field along $\mathbf P$, or a composition gradient in that direction, does not reverse in this way, and the two polarizations then need not be equal and opposite.

A substrate or gradient that only makes the top and bottom of the layers differ also breaks inversion, but it can leave the half turn about the layer normal. That turn reverses $\mathbf T$ and the in-plane part of $\mathbf P$, and keeps $R$ and $P_z$. With a single minimum, as before, reversing the tilt then still reverses the in-plane polarization exactly, while any $P_z$ stays as it was. If the in-plane translation also survives, the same holds for reversing the rotation.

## Table of computed values

```
group average of R*Tx*Px, bilayer: 0.0595
invariant R*(T.P)/2, same sample: 0.0595
group average, bulk perovskite: 0.0000
all-orders test, P along tilt axis: -0.1582
rotation well depth Ur: 60 meV per formula unit
tilt well depth Ut: 200 meV per formula unit
biquadratic coupling D: 30 meV per formula unit
uncoupled rotation, tilt: 10, 10 degrees
volume per formula unit: 0.14 nm^3
locked susceptibility chi: 40
trilinear coupling field G: 3.0 MV/cm
P scale eps0*chi*G: 10.63 uC/cm^2
energy K: 13.93 meV per formula unit
effective coupling d = D-K: 16.07 meV per formula unit
x = r^2: 0.8707;  y = t^2: 0.9650
domain: R +9.33 deg, T +9.82 deg, P -9.74 uC/cm^2
domain: R +9.33 deg, T -9.82 deg, P +9.74 uC/cm^2
domain: R -9.33 deg, T +9.82 deg, P +9.74 uC/cm^2
domain: R -9.33 deg, T -9.82 deg, P -9.74 uC/cm^2
energy of each domain: -245.25 meV per f.u.
barrier through r=0: 45.25 meV per formula unit
barrier through t=0: 185.25 meV per formula unit
susceptibility gain factor: 1.0758
relaxed susceptibility, numerical: 43.03
switching field, frozen tilt: 8.23 MV/cm
switching field, all relaxed: 8.43 MV/cm
field to flip tilt, frozen rotation: 33.7 MV/cm
after pulse: R -9.33 deg, T +9.82 deg, P +9.74 uC/cm^2
P at which polar stiffness doubles: 30 uC/cm^2
P with that nonlinearity: 8.94 uC/cm^2
P in open circuit: 0.238 uC/cm^2
temperature: 300 K;  kT: 25.85 meV
single-cell thermal mean of |P|: 8.11 uC/cm^2
metal-oxygen distance: 0.195 nm
rotation quantum: 15.4 meV
rotation frequency: 3.71 THz
rough breakdown field: 2 MV/cm
switching field / breakdown field: 4.2
retention time: 10 years; log of attempts: 48.5
formula units that must flip together: 28
```
